**Spin-orbit Kleinman-Bylander projectors in real harmonics**

The program tests that the projector on spinor harmonics $\Omega_{ljm_j}$, written in real harmonics $R_{lm}=\sum_\mu U_{m\mu}Y_{l\mu}$ and spin, is $P=(l+1+\mathbf L\cdot\boldsymbol\sigma)/(2l+1)$ for $j=l+\frac12$ and $(l-\mathbf L\cdot\boldsymbol\sigma)/(2l+1)$ for $j=l-\frac12$. Here $\beta_{lj}$ is the normalized product $\delta V_{lj}\phi_{lj}$, $E_{lj}$ its strength, and $T=-i\sigma_yK$ is time reversal. For $l\le3$ it asserts agreement with symbolic Clebsch-Gordan coefficients, sphere quadrature and a differentiated $\mathbf L$, the phase of $T\Omega$, Hermiticity, $T$ symmetry, idempotency, $[P,\mathbf J]=0$ and the Legendre form of the kernel. It asserts that transposed orbital indices break idempotency and that $U$ in place of $U^*$ breaks $[P,\mathbf J]=0$, while both keep Hermiticity and $T$ symmetry. For Gaussian model atoms it asserts the radial levels against finite differences, the absence of a ghost below the reference level, the rank two of the spin-orbit kernel and the plane-wave form factor against quadrature. For model crystals it asserts equality of the spinor and block Hamiltonians, $E(\mathbf k)=E(-\mathbf k)$, paired levels at the eight invariant points and, with inversion, at a general point. The output shows an atomic p splitting of 0.4186 eV, its inversion under the transposition fault, and zincblende pair splittings up to 0.00636 eV at general $\mathbf k$.

## Numerical check

```python
# j-dependent Kleinman-Bylander (KB) operator. Result under test (atomic units inside):
#   sum_mj |beta_lj Om_ljmj> E_lj <beta_lj Om_ljmj| = |beta_lj R_lm> E_lj P_lj[(s,m),(s',m')] <beta_lj R_lm'|
#   P_(l+1/2) = (l+1+L.sigma)/(2l+1), P_(l-1/2) = (l-L.sigma)/(2l+1); Hermitian, even under T=-i sigma_y K.
#   Pairs of levels: at 2k = G always, at general k with inversion.
# Om spinor harmonics, R real harmonics, R_m = sum U[m,mu] Y_mu, j2 = 2j, m2 = 2mj,
# beta = dV*phi normalised (reduced radial), E_lj = <chi|chi>/<phi|chi>, chi = dV*phi.
import itertools
from math import factorial, pi, sqrt
import numpy as np
import sympy as sp
from sympy.physics.quantum.cg import CG
from scipy.constants import physical_constants as pc
from scipy.special import lpmv, spherical_jn, eval_legendre
from scipy.optimize import brentq
from scipy.linalg import eigh, eigh_tridiagonal

HA = pc['Hartree energy in eV'][0]
BOHR = pc['Bohr radius'][0] * 1e10
sig = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]), np.diag([1.0 + 0j, -1.0])]
err = lambda A: float(np.max(np.abs(A)))
jvals = lambda l: [1] if l == 0 else [2 * l - 1, 2 * l + 1]

def Y(l, m, n):
    if abs(m) > l:
        return np.zeros(len(n), complex)
    a = abs(m)
    y = sqrt((2*l+1)/(4*pi)*factorial(l-a)/factorial(l+a)) * lpmv(a, l, np.clip(n[:, 2], -1, 1)) \
        * np.exp(1j * a * np.arctan2(n[:, 1], n[:, 0]))
    return y if m >= 0 else (-1)**a * y.conj()

def coef(l, j2, m2):
    p, q = sqrt((l + (m2+1)/2)/(2*l+1)), sqrt((l - (m2-1)/2)/(2*l+1))
    return (p, q) if j2 == 2*l+1 else (-q, p)

def spinor(l, j2, m2, n):
    a, b = coef(l, j2, m2)
    return np.array([a * Y(l, (m2-1)//2, n), b * Y(l, (m2+1)//2, n)])

def Umat(l):
    U = np.zeros((2*l+1, 2*l+1), complex)
    U[l, l] = 1
    for m in range(1, l+1):
        U[l+m, l+m], U[l+m, l-m] = (-1)**m/sqrt(2), 1/sqrt(2)
        U[l-m, l-m], U[l-m, l+m] = 1j/sqrt(2), -1j*(-1)**m/sqrt(2)
    return U

def Cmat(l, j2, W):
    n = 2*l+1
    C = np.zeros((2*n, j2+1), complex)
    for c, m2 in enumerate(range(-j2, j2+1, 2)):
        for s, (a, mu) in enumerate(zip(coef(l, j2, m2), ((m2-1)//2, (m2+1)//2))):
            if abs(mu) <= l:
                C[s*n:(s+1)*n, c] = a * W[:, l+mu]
    return C

# Cartesian real harmonics and (r x grad) of them, by symbolic differentiation
x, y, z = sp.symbols('x y z', real=True)
Rfun, rotfun = {}, {}
for l in range(4):
    fs = []
    for m in range(-l, l+1):
        a = abs(m)
        w = sp.expand((x + sp.I*y)**a)
        nrm = sp.sqrt(sp.Rational((2*l+1)*factorial(l-a)*(2 if a else 1), factorial(l+a))/(4*sp.pi))
        dP = sp.diff(sp.legendre(l, z), z, a) if a else sp.legendre(l, z)
        fs.append(nrm * dP * (sp.im(w) if m < 0 else sp.re(w)))
    Rfun[l] = sp.lambdify((x, y, z), fs, 'numpy')
    rotfun[l] = [sp.lambdify((x, y, z), [u*sp.diff(f, v) - v*sp.diff(f, u) for f in fs], 'numpy')
                 for u, v in ((y, z), (z, x), (x, y))]
ev = lambda f, n: np.array([v + 0.0*n[:, 0] for v in f(n[:, 0], n[:, 1], n[:, 2])]).T

ct, wt = np.polynomial.legendre.leggauss(30)
ph = 2*pi*np.arange(40)/40
st = np.sqrt(1 - ct**2)
sph = np.array([np.outer(st, np.cos(ph)).ravel(), np.outer(st, np.sin(ph)).ravel(), np.repeat(ct, 40)]).T
wsph = np.repeat(wt, 40) * 2*pi/40
rng = np.random.default_rng(1)
dirs = rng.normal(size=(2, 3)); dirs /= np.linalg.norm(dirs, axis=1)[:, None]
P, Ptrans, Pconj, Lm = {}, {}, {}, {}
for l in range(4):
    n = 2*l+1
    R = ev(Rfun[l], sph)
    assert err(R.T @ (wsph[:, None]*R) - np.eye(n)) < 1e-12
    assert err(np.array([Y(l, m, sph) for m in range(-l, l+1)]).T @ Umat(l).T - R) < 1e-12
    L = Lm[l] = [-1j * R.T @ (wsph[:, None]*ev(f, sph)) for f in rotfun[l]]
    assert max(err(A + A.T) for A in L) < 1e-12
    Ls = sum(np.kron(s, A) for s, A in zip(sig, L))
    J = [np.kron(np.eye(2), A) + np.kron(s/2, np.eye(n)) for s, A in zip(sig, L)]
    Sy = np.kron(sig[1], np.eye(n))
    for j2 in jvals(l):
        ms = list(range(-j2, j2+1, 2))
        for m2 in ms:
            for s2, a in zip((1, -1), coef(l, j2, m2)):
                if abs(m2 - s2) <= 2*l:
                    cg = CG(l, (m2-s2)//2, sp.Rational(1, 2), sp.Rational(s2, 2),
                            sp.Rational(j2, 2), sp.Rational(m2, 2)).doit()
                    assert abs(float(cg) - a) < 1e-13
            O = spinor(l, j2, m2, sph)
            TO = np.array([-O[1].conj(), O[0].conj()])
            assert err(TO - (-1)**(l + (j2-m2)//2) * spinor(l, j2, -m2, sph)) < 1e-12
        Cq = np.array([np.concatenate([R.T @ (wsph*c) for c in spinor(l, j2, m2, sph)]) for m2 in ms]).T
        assert err(Cq - Cmat(l, j2, Umat(l).conj())) < 1e-12
        assert err(J[2] @ Cq - Cq*np.array(ms)/2) < 1e-12
        assert err(sum(A @ A for A in J) @ Cq - j2*(j2+2)/4*Cq) < 1e-11
        up = j2 == 2*l+1
        A = P[l, j2] = ((l+1)*np.eye(2*n) + Ls)/n if up else (l*np.eye(2*n) - Ls)/n
        assert err(A - Cq @ Cq.conj().T) < 1e-12 and err(A @ A - A) < 1e-12
        assert err(A[n:, n:] - A[:n, :n].conj()) < 1e-12 and err(A[n:, :n] + A[:n, n:].conj()) < 1e-12
        # angular kernel: sum of spinors against the Legendre closed form
        ker = sum(np.outer(spinor(l, j2, m2, dirs)[:, 0], spinor(l, j2, m2, dirs)[:, 1].conj()) for m2 in ms)
        c, cr = dirs[0] @ dirs[1], np.cross(dirs[0], dirs[1])
        so = -1j * np.polynomial.legendre.Legendre.basis(l).deriv()(c) * sum(u*s for u, s in zip(cr, sig))
        pl = eval_legendre(l, c) * np.eye(2)
        assert err(ker - (((l+1)*pl + so) if up else (l*pl - so))/(4*pi)) < 1e-12
        # two faults: orbital indices transposed; U used in place of its conjugate
        Bt = Ptrans[l, j2] = A.reshape(2, n, 2, n).transpose(0, 3, 2, 1).reshape(2*n, 2*n)
        Cb = Cmat(l, j2, Umat(l))
        Bc = Pconj[l, j2] = Cb @ Cb.conj().T
        for M in (A, Bt, Bc):
            assert err(M - M.conj().T) < 1e-12 and err(Sy @ M.conj() @ Sy - M) < 1e-12
        comm = lambda M: max(err(M @ K - K @ M) for K in J)
        assert comm(A) < 1e-12 and comm(Bt) < 1e-12 and err(Bc @ Bc - Bc) < 1e-12
        assert err(Bc - Sy @ A @ Sy) < 1e-12 and err(Bc - A.conj()) < 1e-12
        if l > 0:
            assert err(Bt @ Bt - Bt) > 0.1 and comm(Bc) > 0.1
        if (l, j2) == (1, 3):
            bad_idem, bad_comm = err(Bt @ Bt - Bt), comm(Bc)
xyz = [2, 0, 1]
for a in range(3):
    eps3 = np.array([[float(sp.LeviCivita(a, b, c)) for c in range(3)] for b in range(3)])
    assert err(Lm[1][a][np.ix_(xyz, xyz)] + 1j*eps3) < 1e-12
print("3*P for p3/2, rows x,y,z: up-up block | up-down block (dimensionless)")
fm = lambda v: f"{round(v.real)+0:+d}{round(v.imag)+0:+d}i"
for b in xyz:
    print("  " + " ".join(fm(3*P[1, 3][b, c]) for c in xyz) + " | " + " ".join(fm(3*P[1, 3][b, 3+c]) for c in xyz))
print(f"p3/2 faults: transposed max|P^2-P| = {bad_idem:.4f}, U-for-U* max|[P,J]| = {bad_comm:.4f}")

# model atoms, spherical Bessel basis
aw, bw, sw, Vs, Vp, Vso, Rbox, nb = 1.5, 1.0, 0.8, 5.0, -10.0, 2.0, 12.0, 45
print(f"widths: local {aw} A, dV_s and dV_p,av {bw} A, V_so {sw} A; radial box {Rbox} A, {nb} Bessel functions")
print(f"heights: dV_s {Vs} eV, dV_p,av {Vp} eV, V_so {Vso} eV")
g = lambda r, w: np.exp(-(r*BOHR/w)**2)
def dV(l, j2, r):
    if l == 0:
        return Vs/HA*g(r, bw)
    return Vp/HA*g(r, bw) + (j2*(j2+2)/4 - l*(l+1) - 0.75)/2 * Vso/HA*g(r, sw)
Rb = Rbox/BOHR
t, w = np.polynomial.legendre.leggauss(400)
r, wr = Rb*(t+1)/2, w*Rb/2
zeros = {0: pi*np.arange(1, nb+1),
         1: np.array([brentq(lambda u: spherical_jn(1, u), k*pi, (k+0.5)*pi, xtol=1e-14) for k in range(1, nb+1)])}
basis = {}
for l in (0, 1):
    f = r[:, None]*spherical_jn(l, np.outer(r, zeros[l]/Rb))
    basis[l] = f/np.sqrt(wr @ f**2)
    assert err(basis[l].T @ (wr[:, None]*basis[l]) - np.eye(nb)) < 1e-10
def fd_level(V0, l, j2, n):
    h = Rb/n; rr = h*np.arange(1, n)
    d = 1/h**2 + l*(l+1)/(2*rr**2) - V0/HA*g(rr, aw) + dV(l, j2, rr)
    return eigh_tridiagonal(d, -0.5/h**2*np.ones(n-2), select='i', select_range=(0, 0))[0][0]
def make_atom(name, V0):
    at = {'V0': V0, 'ch': {}, 'Hloc': {}}
    for l in (0, 1):
        f = basis[l]
        Hl = at['Hloc'][l] = np.diag((zeros[l]/Rb)**2/2) - f.T @ ((wr*V0/HA*g(r, aw))[:, None]*f)
        for j2 in jvals(l):
            e, c = eigh(Hl + f.T @ ((wr*dV(l, j2, r))[:, None]*f))
            assert abs(e[0] - (4*fd_level(V0, l, j2, 4000) - fd_level(V0, l, j2, 2000))/3) < 1e-6
            phi = f @ c[:, 0]; phi *= np.sign(wr @ phi)
            chi = dV(l, j2, r)*phi
            E, beta = (wr @ chi**2)/(wr @ (phi*chi)), chi/sqrt(wr @ chi**2)
            b = f.T @ (wr*beta)
            assert abs(eigh(Hl + E*np.outer(b, b), eigvals_only=True)[0] - e[0]) < 1e-10  # no ghost below
            at['ch'][l, j2] = (e[0], E, beta, b)
            print(f"atom {name} V0={V0} eV l={l} j={j2}/2: eps {e[0]*HA:.4f} eV, E_KB {E*HA:.4f} eV, <phi|beta> {wr @ (phi*beta):.4f}")
    return at
A_, B_ = make_atom('A', 30.0), make_atom('B', 40.0)
def groups(e, tol=1e-8):
    cut = [0] + [i for i in range(1, len(e)) if e[i]-e[i-1] > tol] + [len(e)]
    return [(e[a], b-a) for a, b in zip(cut[:-1], cut[1:])]
show = lambda gs: ", ".join(f"{e*HA:.4f} (x{m})" for e, m in gs)
(em, Em, bm, vm), (ep, Ep, bp, vp) = A_['ch'][1, 1], A_['ch'][1, 3]
def pshell(PP, v1, v3):
    H = np.kron(np.eye(6), A_['Hloc'][1]) + Em*np.kron(PP[1, 1], np.outer(v1, v1)) + Ep*np.kron(PP[1, 3], np.outer(v3, v3))
    return groups(eigh(H, eigvals_only=True))[:2]
good, tr = pshell(P, vm, vp), pshell(Ptrans, vm, vp)
assert [m for _, m in good] == [2, 4] and abs(good[0][0]-em) < 1e-10 and abs(good[1][0]-ep) < 1e-10
assert [m for _, m in tr] == [4, 2]
print(f"atom A p splitting {(ep-em)*HA:.4f} eV = {ep-em:.6f} hartree")
print("atom A p levels, block form, eV:", show(good))
print("atom A p levels, transposed fault, eV:", show(tr))
bav = (bm + 2*bp)/3
vav = basis[1].T @ (wr*bav)/sqrt(wr @ bav**2)
av = pshell(P, vav, vav)
assert max(abs(av[0][0]-em), abs(av[1][0]-ep))*HA > 1e-3
print(f"overlap <beta_1/2|beta_3/2> = {wr @ (bm*bp):.5f}")
print(f"one averaged beta: shifts {(av[0][0]-em)*HA:+.4f} eV (p1/2), {(av[1][0]-ep)*HA:+.4f} eV (p3/2)")
kso = eigh(2/3*(Ep*np.outer(vp, vp) - Em*np.outer(vm, vm)), eigvals_only=True)
assert kso[0] < -1e-4 and kso[-1] > 1e-4 and err(kso[1:-1]) < 1e-12
print(f"nonzero eigenvalues of K_so: {kso[0]*HA:.4f} eV, {kso[-1]*HA:.4f} eV")
qv = np.array([0.4, -0.7, 0.5]); qn = np.linalg.norm(qv)
direct = (wr*r*bp) @ np.exp(-1j*np.outer(r, sph @ qv)) @ (wsph[:, None]*ev(Rfun[1], sph))
formula = 4*pi*(-1j)*(wr @ (r*bp*spherical_jn(1, qn*r)))*ev(Rfun[1], qv[None, :]/qn)[0]
assert err(direct - formula) < 1e-8

# model crystals in plane waves; k and G in units of 2 pi / a
alat, ecut = 5.5, 150.0
a0 = alat/BOHR; vol = a0**3/4
bvec = np.array([[-1., 1, 1], [1, -1, 1], [1, 1, -1]])
Gall = np.array(list(itertools.product(range(-9, 10), repeat=3))) @ bvec
def crystal(k, atoms, PP=P, ec=ecut):
    kg = Gall + k
    kg = kg[0.5*(2*pi/a0)**2*np.sum(kg**2, 1) < ec/HA]
    q = kg*2*pi/a0; qa = np.linalg.norm(q, axis=1)
    nh = np.where(qa[:, None] > 1e-9, q/np.maximum(qa, 1e-9)[:, None], np.array([0, 0, 1.0]))
    dq2 = np.sum((q[:, None] - q[None])**2, 2)
    jl = {l: spherical_jn(l, np.outer(qa, r)) for l in (0, 1)}
    H = np.kron(np.eye(2), np.diag(qa**2/2)).astype(complex)
    for tau, at in atoms:
        s = np.exp(-1j*q @ (np.array(tau)*a0)); al = aw/BOHR
        H += np.kron(np.eye(2), -at['V0']/HA*pi**1.5*al**3/vol*np.exp(-dq2*al**2/4)*np.outer(s, s.conj()))
        for (l, j2), (_, E, beta, _) in at['ch'].items():
            rad = 4*pi/sqrt(vol)*(-1j)**l*s*(jl[l] @ (wr*r*beta))
            if PP is None:
                Bm = np.array([(spinor(l, j2, m2, nh)*rad).ravel() for m2 in range(-j2, j2+1, 2)]).T
                H += E*Bm @ Bm.conj().T
            else:
                Bm = np.kron(np.eye(2), rad[:, None]*ev(Rfun[l], nh))
                H += E*Bm @ PP[l, j2] @ Bm.conj().T
    return H, kg
levels = lambda H: eigh(H, eigvals_only=True)
pairs = lambda e: e[1::2] - e[0::2]
def spin(v):
    v = v.reshape(2, -1)
    return np.array([np.sum(v.conj()*(s @ v)).real for s in sig])
tq, td = (0.25, 0.25, 0.25), (0.27, 0.22, 0.31)
dia, zb, low = [((0, 0, 0), A_), (tq, A_)], [((0, 0, 0), A_), (tq, B_)], [((0, 0, 0), A_), (td, B_)]
kgen = np.array([0.3, 0.2, 0.1])
H1, g1 = crystal(kgen, zb); H2, g2 = crystal(-kgen, zb); N = len(g1)
print(f"fcc a = {alat} A, cutoff {ecut} eV, k = {kgen.tolist()} 2pi/a, plane waves {N}")
print(f"second atom at {tq} a; distorted cell {td} a")
d1, d2 = err(H1 - crystal(kgen, zb, None)[0]), err(H1 - H1.conj().T)
key = lambda v: tuple(np.rint(v*1000).astype(int))
look = {key(v): i for i, v in enumerate(g2)}
p = np.array([look[key(-v)] for v in g1]); p2 = np.concatenate([p, p+N])
SyN = np.kron(sig[1], np.eye(N))
d3 = err(SyN @ H1.conj() @ SyN - H2[np.ix_(p2, p2)])
assert max(d1, d2, d3) < 1e-12
print(f"residuals, eV: spinor-block {d1*HA:.0e}, H-H+ {d2*HA:.0e}, time reversal {d3*HA:.0e}")
e1, v1 = eigh(H1); e2, v2 = eigh(H2)
assert err(e1 - e2) < 1e-10
worst = 0.0
for k in itertools.product((0, 0.5), repeat=3):
    worst = max(worst, err(pairs(levels(crystal(np.array(k) @ bvec, low)[0]))))
assert worst < 1e-10
print(f"distorted cell, 8 invariant k: largest pair splitting {worst*HA:.0e} eV")
gz = groups(levels(crystal(np.zeros(3), zb)[0])[:24])[:5]
assert all(m in (2, 4) for _, m in gz) and any(m == 4 for _, m in gz)
print("zincblende Gamma, eV:", show(gz[:3])); print("   next, eV:", show(gz[3:]))
ed = levels(crystal(kgen, dia)[0])
assert err(pairs(ed)) < 1e-10 and pairs(e1)[:4].max()*HA > 1e-3
print(f"general k, diamond: largest pair splitting {err(pairs(ed))*HA:.0e} eV")
print("general k, zincblende levels 1-4, eV:", " ".join(f"{v*HA:.4f}" for v in e1[:4]))
print("general k, zincblende levels 5-8, eV:", " ".join(f"{v*HA:.4f}" for v in e1[4:8]))
print("pair splittings 1-4, eV:", " ".join(f"{v*HA:.5f}" for v in pairs(e1)[:4]))
print(f"largest of them {pairs(e1)[:4].max()*HA:.5f} eV = {pairs(e1)[:4].max():.6f} hartree")
Hh, gh = crystal(kgen, zb, ec=250.0); eh = levels(Hh)
assert err(pairs(eh)[:4] - pairs(e1)[:4])*HA < 5e-3
print(f"cutoff 250 eV ({len(gh)} waves), eV:", " ".join(f"{v*HA:.5f}" for v in pairs(eh)[:4]))
gap = np.diff(e1[:9]); nbd = 1 + int(np.argmax(np.minimum(gap[:-1], gap[1:])))
ec_, vc = eigh(crystal(kgen, zb, Pconj)[0])
s1, s2, sc = spin(v1[:, nbd]), spin(v2[:, nbd]), spin(vc[:, nbd])
assert min(gap[nbd-1], gap[nbd]) > 1e-5 and err(s1 + s2) < 1e-7
assert err(ec_ - e1) < 1e-10 and err(sc - s1*np.array([-1, 1, -1])) < 1e-7 and err(sc - s1) > 1e-2
for lab, s in (("at +k", s1), ("at -k", s2), ("at +k, U-for-U* fault", sc)):
    print(f"level {nbd+1} <sigma> {lab}: " + " ".join(f"{u:+.4f}" for u in s))
H0, g0 = crystal(np.zeros(3), low); e0 = levels(H0)
et = levels(crystal(np.zeros(3), low, Ptrans)[0])
assert err(pairs(et)) < 1e-10 and err(et[:8] - e0[:8])*HA > 1e-2
print(f"distorted, Gamma, transposed fault: pairs kept, largest shift of levels 1-8 {err(et[:8]-e0[:8])*HA:.4f} eV")
bz = 0.05
ez = levels(H0 + bz/HA*np.kron(sig[2], np.eye(len(g0))))
assert pairs(ez)[0]*HA > bz
print(f"distorted, Gamma, b = {bz} eV times sigma_z: lowest pair splits by {pairs(ez)[0]*HA:.4f} eV")
print("no test failed")
```

It prints:

```
3*P for p3/2, rows x,y,z: up-up block | up-down block (dimensionless)
  +2+0i +0-1i +0+0i | +0+0i +0+0i +1+0i
  +0+1i +2+0i +0+0i | +0+0i +0+0i +0-1i
  +0+0i +0+0i +2+0i | -1+0i +0+1i +0+0i
p3/2 faults: transposed max|P^2-P| = 0.2222, U-for-U* max|[P,J]| = 0.6667
widths: local 1.5 A, dV_s and dV_p,av 1.0 A, V_so 0.8 A; radial box 12.0 A, 45 Bessel functions
heights: dV_s 5.0 eV, dV_p,av -10.0 eV, V_so 2.0 eV
atom A V0=30.0 eV l=0 j=1/2: eps -9.9381 eV, E_KB 2.8624 eV, <phi|beta> 0.8234
atom A V0=30.0 eV l=1 j=1/2: eps -5.1101 eV, E_KB -5.0308 eV, <phi|beta> -0.7305
atom A V0=30.0 eV l=1 j=3/2: eps -4.6915 eV, E_KB -3.9160 eV, <phi|beta> -0.7383
atom B V0=40.0 eV l=0 j=1/2: eps -16.2996 eV, E_KB 3.0267 eV, <phi|beta> 0.8652
atom B V0=40.0 eV l=1 j=1/2: eps -10.1157 eV, E_KB -5.4018 eV, <phi|beta> -0.7891
atom B V0=40.0 eV l=1 j=3/2: eps -9.5645 eV, E_KB -4.2149 eV, <phi|beta> -0.7995
atom A p splitting 0.4186 eV = 0.015384 hartree
atom A p levels, block form, eV: -5.1101 (x2), -4.6915 (x4)
atom A p levels, transposed fault, eV: -4.9672 (x4), -4.5587 (x2)
overlap <beta_1/2|beta_3/2> = 0.99811
one averaged beta: shifts -0.1397 eV (p1/2), +0.0519 eV (p3/2)
nonzero eigenvalues of K_so: -0.0421 eV, 0.7852 eV
fcc a = 5.5 A, cutoff 150.0 eV, k = [0.3, 0.2, 0.1] 2pi/a, plane waves 169
second atom at (0.25, 0.25, 0.25) a; distorted cell (0.27, 0.22, 0.31) a
residuals, eV: spinor-block 2e-15, H-H+ 9e-16, time reversal 4e-16
distorted cell, 8 invariant k: largest pair splitting 7e-13 eV
zincblende Gamma, eV: -32.8830 (x2), -24.3405 (x2), -23.6919 (x4)
   next, eV: -21.2175 (x2), -20.1114 (x2)
general k, diamond: largest pair splitting 5e-13 eV
general k, zincblende levels 1-4, eV: -32.5296 -32.5281 -26.4885 -26.4821
general k, zincblende levels 5-8, eV: -25.1680 -25.1627 -24.4400 -24.4383
pair splittings 1-4, eV: 0.00153 0.00636 0.00536 0.00179
largest of them 0.00636 eV = 0.000234 hartree
cutoff 250 eV (366 waves), eV: 0.00153 0.00638 0.00541 0.00179
level 3 <sigma> at +k: +0.6307 -0.7325 +0.2052
level 3 <sigma> at -k: -0.6307 +0.7325 -0.2052
level 3 <sigma> at +k, U-for-U* fault: -0.6307 -0.7325 -0.2052
distorted, Gamma, transposed fault: pairs kept, largest shift of levels 1-8 0.0110 eV
distorted, Gamma, b = 0.05 eV times sigma_z: lowest pair splits by 0.1000 eV
no test failed
```
